# Equal Transmission from Both Sides, Unequal Current under Reversed Bias: test program

```python
"""
Result under test: at fixed energy a static 1D barrier transmits equally from
both sides, because W = (psi1*psi2' - psi1'*psi2)/m is constant in x.  Bias
reversal changes the barrier itself, so the current J(V) need not be odd.
With energy E measured from the midpoint of the two Fermi levels,
    J(V) + J(-V) = A * integral of [T(E;V) - T(E;-V)] * S(E,V) dE.

Symbols: x = 0 is the metal/silicon interface, silicon lies at x > 0.
V > 0 is forward bias; J > 0 is electron flow from silicon to metal.
Unless said otherwise energies (eV) are measured from the metal Fermi level.
xi = silicon Fermi level minus bulk conduction-band edge.
psi = wavefunction, phi = psi'/m, q = k/m (proportional to velocity).
Lengths are in nm and masses in units of the free-electron mass.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import expit

# Model inputs: rough values for a silicide contact on n-type (100) silicon
PHI_B = 0.65            # barrier above metal Fermi level, eV
DOPING = 1e20           # donors per cm^3, all ionized
EPS_R = 11.7            # relative permittivity of silicon
M_LONG, M_TRANS = 0.92, 0.19
METAL_DEPTH = 5.0       # metal band bottom below its Fermi level, eV
TEMP = 300.0            # K
GAP = 1.12              # silicon gap, eV
MOBILITY = 80.0         # cm^2/Vs
SERIES_NM = 20.0        # silicon length carrying the current in series, nm
LATTICE_NM = 0.543      # silicon lattice constant
VALLEY_FRACTION = 0.85  # valley position in units of 2 pi / lattice constant
BIAS = 0.2              # main example, V

# Valley groups: (number, mass normal to contact, transverse mass)
LIGHT = (4, M_TRANS, np.sqrt(M_TRANS * M_LONG))
HEAVY = (2, M_LONG, M_TRANS)
H2 = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # eV nm^2
EPS = EPS_R * sc.epsilon_0
# Current prefactor for unit transverse mass, A/cm^2 per eV^2
A_UNIT = sc.e**3 * sc.m_e / (2 * np.pi**2 * sc.hbar**3) * 1e-4


def thermal(temp):
    return sc.k * temp / sc.e


@lru_cache(maxsize=None)
def fermi_depth(temp, doping):
    """xi in eV for full ionization and six conduction valleys."""
    mass = (M_LONG * M_TRANS**2) ** (1 / 3) * sc.m_e
    scale = 6 / (2 * np.pi**2) * (2 * mass * sc.k * temp / sc.hbar**2) ** 1.5

    def excess(eta):
        # substitution energy/kT = y^2 removes the square-root edge
        val = quad(lambda y: 2 * y * y * expit(eta - y * y), 0, 8)[0]
        return scale * val - doping * 1e6

    return brentq(excess, -5, 20) * thermal(temp)


def depletion_width(bias, xi, doping=DOPING):
    return np.sqrt(2 * EPS * (PHI_B + xi - bias) / (sc.e * doping * 1e6)) * 1e9


def sliced_barrier(bias, xi, kind="plain", doping=DOPING,
                   depth=METAL_DEPTH, slices=300):
    """Slice thickness and conduction-band edge at the slice centres."""
    bend, floor = PHI_B + xi - bias, bias - xi
    length = depletion_width(bias, xi, doping)
    if kind == "spill":
        # Poisson equation with zero-temperature electron gas in the tail
        u = np.geomspace(bend, 1e-3, 4000)
        g = u - 0.4 * xi * (1 - np.clip(1 - u / xi, 0, None) ** 2.5)
        slope = np.sqrt(2 * sc.e * doping * 1e6 * g / EPS) * 1e-9
        x_of_u = cumulative_trapezoid(-1 / slope, u, initial=0)
        length = x_of_u[-1]
    step = length / slices
    x = (np.arange(slices) + 0.5) * step
    if kind == "spill":
        return step, floor + np.interp(x, x_of_u, u)
    band = floor + bend * (1 - x / length) ** 2
    if kind == "image":
        strength = sc.e / (16 * np.pi * EPS) * 1e9
        band = np.maximum(band - strength * (1 / x - 1 / length), -depth)
    return step, band


def transmission(energy, step, band, mass, left, right):
    """Left-incident T of a sliced barrier; each lead is (mass, band edge)."""
    q_left = np.sqrt((energy - left[1]) / (H2 * left[0]))
    q_right = np.sqrt((energy - right[1]) / (H2 * right[0]))
    psi, phi = np.ones_like(energy) + 0j, 1j * q_right
    for level in band[::-1]:
        k = np.sqrt(mass * (energy - level) / H2 + 1e-16j)
        c, s = np.cos(k * step), np.sin(k * step)
        psi, phi = psi * c - phi * mass * s / k, phi * c + psi * k * s / mass
    incoming = (psi + phi / (1j * q_left)) / 2
    return q_right / q_left / abs(incoming) ** 2


def contact_T(energy, bias, temp=TEMP, kind="plain", valley=LIGHT,
              depth=METAL_DEPTH, doping=DOPING):
    xi = fermi_depth(temp, doping)
    step, band = sliced_barrier(bias, xi, kind, doping, depth)
    return transmission(np.asarray(energy, float), step, band, valley[1],
                        (1.0, -depth), (valley[1], bias - xi))


def edge_grid(low, high, nodes=200):
    """Gauss nodes after energy = low + s^2, suited to a band edge at low."""
    z, w = np.polynomial.legendre.leggauss(nodes)
    top = np.sqrt(high - low)
    s = top * (z + 1) / 2
    return low + s * s, w * top * s


def supply(energy, mu_source, mu_drain, kt):
    return kt * (np.logaddexp(0, (mu_source - energy) / kt)
                 - np.logaddexp(0, (mu_drain - energy) / kt))


def current(bias, nodes=200, **options):
    """Current density in A/cm^2."""
    temp = options.get("temp", TEMP)
    valley = options.get("valley", LIGHT)
    xi = fermi_depth(temp, options.get("doping", DOPING))
    energy, weight = edge_grid(bias - xi, max(PHI_B, bias) + 0.4, nodes)
    trans = contact_T(energy, bias, **options)
    total = np.sum(weight * trans * supply(energy, bias, 0, thermal(temp)))
    return A_UNIT * valley[0] * valley[2] * total


def scatter(energy, bias, absorb=0.0):
    """Integrate the wave equation separately for incidence from each side."""
    xi = fermi_depth(TEMP, DOPING)
    width = depletion_width(bias, xi)
    mass = M_TRANS
    q_metal = np.sqrt((energy + METAL_DEPTH) / H2)
    q_semi = np.sqrt((energy - bias + xi) / (H2 * mass))

    def rhs(x, y):
        level = bias - xi + (PHI_B + xi - bias) * (1 - x / width) ** 2
        return [mass * y[1], (level - 1j * absorb - energy) / H2 * y[0]]

    opts = dict(method="DOP853", rtol=1e-11, atol=1e-12, dense_output=True)
    a = solve_ivp(rhs, (width, 0), np.array([1, 1j * q_semi], complex), **opts)
    b = solve_ivp(rhs, (0, width), np.array([1, -1j * q_metal], complex), **opts)
    psi, phi = a.y[:, -1]
    in_a = (psi + phi / (1j * q_metal)) / 2
    back_a = (psi - phi / (1j * q_metal)) / 2
    psi, phi = b.y[:, -1]
    in_b = (psi - phi / (1j * q_semi)) / 2
    back_b = (psi + phi / (1j * q_semi)) / 2
    x = np.linspace(0, width, 41)
    ya, yb = a.sol(x) / in_a, b.sol(x) / in_b
    return dict(t_m=1 / in_a, t_s=1 / in_b, qm=q_metal, qs=q_semi,
                T_m=q_semi / q_metal / abs(in_a) ** 2,
                T_s=q_metal / q_semi / abs(in_b) ** 2,
                R_m=abs(back_a / in_a) ** 2, R_s=abs(back_b / in_b) ** 2,
                W=ya[0] * yb[1] - ya[1] * yb[0])


xi0 = fermi_depth(TEMP, DOPING)
kt0 = thermal(TEMP)

# The parabolic band must satisfy Poisson's equation for the stated doping
step0, band0 = sliced_barrier(BIAS, xi0)
curvature = np.diff(band0, 2) / step0**2
assert np.allclose(curvature, sc.e * DOPING * 1e6 / EPS * 1e-18, rtol=1e-5)

# Reciprocity, Wronskian constancy and flux conservation in both polarities.
# The chosen energy is the Fermi level of the electron-emitting side.
forward = scatter(BIAS, BIAS)
reverse = scatter(0.0, -BIAS)
for res, energy, bias in ((forward, BIAS, BIAS), (reverse, 0.0, -BIAS)):
    assert abs(res["T_m"] / res["T_s"] - 1) < 1e-7
    assert abs(res["qm"] * res["t_s"] / (res["qs"] * res["t_m"]) - 1) < 1e-7
    assert np.max(abs(res["W"] / (-2j * res["qm"] * res["t_s"]) - 1)) < 1e-6
    assert abs(res["R_m"] + res["T_m"] - 1) < 1e-7
    assert abs(res["R_s"] + res["T_s"] - 1) < 1e-7
    sliced = contact_T([energy], bias)[0]
    assert abs(sliced / res["T_m"] - 1) < 1e-3     # finite slice thickness
w_spread = np.max(abs(forward["W"] / forward["W"][0] - 1))

# With absorption T stays equal while the two reflections separate
ABSORB = 0.05
lossy = scatter(BIAS, BIAS, ABSORB)
assert abs(lossy["T_m"] / lossy["T_s"] - 1) < 1e-7
assert abs(lossy["R_m"] - lossy["R_s"]) > 0.05

# Logarithmic supply against an explicit sum over transverse energy
j_for, j_rev = current(BIAS), current(-BIAS)
energy, weight = edge_grid(BIAS - xi0, PHI_B + 0.4)
perp, w_perp = edge_grid(0.0, 1.2)
total_e = energy[:, None] + perp[None, :]
occupation = expit((BIAS - total_e) / kt0) - expit(-total_e / kt0)
density = LIGHT[2] * sc.m_e / (2 * np.pi * sc.hbar**2)
explicit = (2 * LIGHT[0] * sc.e / sc.h * density * sc.e**2 * 1e-4
            * np.sum(weight * contact_T(energy, BIAS) * (occupation @ w_perp)))
assert abs(explicit / j_for - 1) < 1e-4
assert abs(current(BIAS, nodes=320) / j_for - 1) < 1e-4
assert abs(current(-BIAS, nodes=320) / j_rev - 1) < 1e-4

# Split of J(V)+J(-V), with energy now measured from the mid Fermi level
amp = A_UNIT * LIGHT[0] * LIGHT[2]
half = BIAS / 2
em, wm = edge_grid(-half - xi0, half - xi0)
edge_part = -amp * np.sum(wm * contact_T(em - half, -BIAS)
                          * supply(em, half, -half, kt0))
em, wm = edge_grid(half - xi0, PHI_B + half + 0.4)
change = contact_T(em + half, BIAS) - contact_T(em - half, -BIAS)
shape_part = amp * np.sum(wm * change * supply(em, half, -half, kt0))
assert abs(j_for + j_rev - edge_part - shape_part) < 1e-4 * abs(j_for)
assert abs(abs(j_rev / j_for) - 1) > 0.02

# The relative asymmetry must fade at small bias
tiny_ratio = abs(current(-1e-3) / current(1e-3))
assert abs(tiny_ratio - 1) < 0.02


# Separate model junction: equal leads, barrier symmetric or skewed
MODEL_BIAS, MODEL_SKEW, MODEL_NM = 0.3, 0.4, 3.0


def model_current(bias, skew):
    """Relative current; energies from the mid Fermi level."""
    z = (np.arange(300) + 0.5) / 300 - 0.5
    band = 0.6 + 0.2 * (1 - 4 * z * z) + (skew + bias) * z
    grid, wt = edge_grid(-1 + abs(bias) / 2, 1.5)
    trans = transmission(grid, MODEL_NM / 300, band, M_TRANS,
                         (1.0, -1 - bias / 2), (1.0, -1 + bias / 2))
    return np.sum(wt * trans * supply(grid, bias / 2, -bias / 2, kt0))


sym_ratio = abs(model_current(-MODEL_BIAS, 0) / model_current(MODEL_BIAS, 0))
skew_ratio = abs(model_current(-MODEL_BIAS, MODEL_SKEW)
                 / model_current(MODEL_BIAS, MODEL_SKEW))
assert abs(sym_ratio - 1) < 1e-8
assert abs(skew_ratio - 1) > 0.02

# Some neglected effects and changed inputs, recomputed for the example.
# Non-parabolic decay in the silicon gap is not among them.
valley_energy = H2 * (VALLEY_FRACTION * 2 * np.pi / LATTICE_NM) ** 2
left_depth = METAL_DEPTH - valley_energy
assert left_depth > BIAS + xi0
variants = [("image force, cut at metal band bottom", dict(kind="image")),
            ("carrier spill-over, zero-temperature gas", dict(kind="spill")),
            ("metal normal depth at valley centre", dict(depth=left_depth)),
            ("400 K", dict(temp=400.0)),
            ("doping 30% lower", dict(doping=0.7 * DOPING))]
bend_reverse = PHI_B + xi0 + BIAS
assert bend_reverse < GAP
w_zero = depletion_width(0, xi0)
series = SERIES_NM * 1e-7 / (sc.e * DOPING * MOBILITY)

print(f"Barrier {PHI_B} eV; doping {DOPING:.0e} cm^-3; T {TEMP:.0f} K")
print(f"Permittivity {EPS_R}; metal depth {METAL_DEPTH} eV")
print(f"Light valleys: {LIGHT[0]}, normal mass {LIGHT[1]} m0, "
      f"transverse {LIGHT[2]:.3f} m0")
print(f"xi = {xi0:.4f} eV; kT = {kt0:.5f} eV")
for v in (BIAS, 0.0, -BIAS):
    w = depletion_width(v, xi0)
    print(f"V={v:+.1f} V: bending {PHI_B + xi0 - v:.3f} eV, width {w:.3f} nm, "
          f"peak field {2 * (PHI_B + xi0 - v) / w * 10:.2f} MV/cm")
print("At the emitter Fermi level (mid-level energy +0.5 eV/V * |V|):")
for name, res in (("forward", forward), ("reverse", reverse)):
    print(f" {name}: T from metal {res['T_m']:.7f}, "
          f"from silicon {res['T_s']:.7f}")
    print(f" {name}: |t|^2 from metal {abs(res['t_m'])**2:.5f}, "
          f"from silicon {abs(res['t_s'])**2:.5f}")
    print(f" {name}: velocity ratio silicon/metal {res['qs']/res['qm']:.5f}")
print(f"Largest relative change of W across barrier: {w_spread:.1e}")
print(f"Absorption parameter {ABSORB} eV, forward bias:")
print(f" T from metal {lossy['T_m']:.7f}, from silicon {lossy['T_s']:.7f}")
print(f" R from metal {lossy['R_m']:.4f}, from silicon {lossy['R_s']:.4f}")
print("Current density (A/cm^2), reverse/forward size ratio:")
for v in (0.05, 0.1, BIAS):
    jf, jr = current(v), current(-v)
    print(f" |V|={v:.2f} V: {jf:.4e}, {jr:.4e}, {abs(jr / jf):.4f}")
print(f" ratio at 0.001 V: {tiny_ratio:.5f}")
print(f"At {BIAS} V: J(V)+J(-V) = {j_for + j_rev:.4e} A/cm^2")
print(f" energies open only in reverse: {edge_part:.4e} A/cm^2")
print(f" energies open in both: {shape_part:.4e} A/cm^2")
print(f"Model junction {MODEL_NM} nm, {MODEL_BIAS} V, reverse/forward:")
print(f" symmetric {sym_ratio:.6f}; skewed by {MODEL_SKEW} eV {skew_ratio:.4f}")
print(f"Model variations at {BIAS} V: forward, reverse (A/cm^2), ratio")
for name, opts in variants:
    jf, jr = current(BIAS, **opts), current(-BIAS, **opts)
    print(f" {name}: {jf:.3e}, {jr:.3e}, {abs(jr / jf):.3f}")
jf = j_for + current(BIAS, valley=HEAVY)
jr = j_rev + current(-BIAS, valley=HEAVY)
print(f" heavy valleys added: {jf:.3e}, {jr:.3e}, {abs(jr / jf):.3f}")
print(f"Valley transverse energy in free-electron metal: {valley_energy:.2f} eV")
print(f"Metal normal depth left at valley centre: {left_depth:.2f} eV")
print(f"Donors in a cube of side w(0): {DOPING * (w_zero * 1e-7)**3:.2f}")
print(f"Series drop, {SERIES_NM:.0f} nm at {MOBILITY:.0f} cm^2/Vs: forward "
      f"{j_for * series * 1e3:.2f} mV, reverse {-j_rev * series * 1e3:.2f} mV")
print(f"Reverse band bending {bend_reverse:.3f} eV; silicon gap {GAP} eV")
print("every check passed")
```

Running it gives:

```
Barrier 0.65 eV; doping 1e+20 cm^-3; T 300 K
Permittivity 11.7; metal depth 5.0 eV
Light valleys: 4, normal mass 0.19 m0, transverse 0.418 m0
xi = 0.0652 eV; kT = 0.02585 eV
V=+0.2 V: bending 0.515 eV, width 2.581 nm, peak field 3.99 MV/cm
V=+0.0 V: bending 0.715 eV, width 3.041 nm, peak field 4.70 MV/cm
V=-0.2 V: bending 0.915 eV, width 3.440 nm, peak field 5.32 MV/cm
At the emitter Fermi level (mid-level energy +0.5 eV/V * |V|):
 forward: T from metal 0.1122114, from silicon 0.1122114
 forward: |t|^2 from metal 0.43678, from silicon 0.02883
 forward: velocity ratio silicon/metal 0.25691
 reverse: T from metal 0.0548980, from silicon 0.0548980
 reverse: |t|^2 from metal 0.10390, from silicon 0.02901
 reverse: velocity ratio silicon/metal 0.52836
Largest relative change of W across barrier: 1.9e-11
Absorption parameter 0.05 eV, forward bias:
 T from metal 0.0604553, from silicon 0.0604553
 R from metal 0.7650, from silicon 0.3125
Current density (A/cm^2), reverse/forward size ratio:
 |V|=0.05 V: 1.7572e+06, -2.3395e+06, 1.3314
 |V|=0.10 V: 3.1245e+06, -5.1618e+06, 1.6521
 |V|=0.20 V: 6.3516e+06, -1.1745e+07, 1.8491
 ratio at 0.001 V: 1.00596
At 0.2 V: J(V)+J(-V) = -5.3929e+06 A/cm^2
 energies open only in reverse: -7.9198e+06 A/cm^2
 energies open in both: 2.5269e+06 A/cm^2
Model junction 3.0 nm, 0.3 V, reverse/forward:
 symmetric 1.000000; skewed by 0.4 eV 0.9155
Model variations at 0.2 V: forward, reverse (A/cm^2), ratio
 image force, cut at metal band bottom: 9.878e+06, -1.992e+07, 2.016
 carrier spill-over, zero-temperature gas: 4.690e+06, -9.922e+06, 2.116
 metal normal depth at valley centre: 7.487e+06, -1.090e+07, 1.456
 400 K: 8.048e+06, -1.251e+07, 1.555
 doping 30% lower: 2.526e+06, -4.161e+06, 1.647
 heavy valleys added: 6.376e+06, -1.175e+07, 1.844
Valley transverse energy in free-electron metal: 3.69 eV
Metal normal depth left at valley centre: 1.31 eV
Donors in a cube of side w(0): 2.81
Series drop, 20 nm at 80 cm^2/Vs: forward 9.91 mV, reverse 18.33 mV
Reverse band bending 0.915 eV; silicon gap 1.12 eV
every check passed
```
